\section*{A resolution cell that cuts a fringe}

\textbf{Student.} My hologram of a silicon junction has visibility $V=0.2$ and 10000 electrons per resolution cell. With $V$ and the mean intensity known, the Cram\'er--Rao bound reads
\begin{equation}
\operatorname{var}(\hat\varphi)\ \ge\ \frac{1}{N\left[1-\sqrt{1-V^2}\right]} ,
\label{eq:whole}
\end{equation}
so the standard deviation of my phase is at least 0.0704 rad. The formula is stated for a cell that holds a whole number of fringes. Suppose mine holds 3.25, an assumed value. Why should a quarter of a fringe matter?

\textbf{Lecturer.} Let us find the line that uses the whole number. The electrons arrive as a Poisson process along $x$ with density
\begin{equation}
\lambda(x)=n_0\left[1+V\cos(kx+\varphi)\right],\qquad 0<V<1 .
\end{equation}
Every electron is recorded with its position, $n_0$, $V$ and $k$ are known, and $\varphi$ is constant within the cell. The cell has length $L$ and holds $\nu=kL/2\pi$ fringes. I define $N=n_0L$, the mean intensity times the length.

\textbf{Student.} Is that the same as the number of electrons I expect in the cell?

\textbf{Lecturer.} For whole fringes it is, because the cosine integrates to zero. For a cut fringe the two can differ, so I hold $n_0L$ fixed at your 10000 and we can count the electrons later. For recorded positions $x_i$ the derivative of the log-likelihood, the score, is
\begin{equation}
u=\sum_i\frac{\partial_\varphi\lambda(x_i)}{\lambda(x_i)}-\int_{\rm cell}\partial_\varphi\lambda\,dx .
\end{equation}
In a Poisson process a sum $\sum_i f(x_i)$ has mean $\int f\lambda\,dx$ and variance $\int f^2\lambda\,dx$. The score therefore has mean zero and variance
\begin{equation}
J=\int_{\rm cell}\frac{(\partial_\varphi\lambda)^2}{\lambda}\,dx .
\label{eq:J}
\end{equation}
Take an estimate of finite variance that is unbiased for all $\varphi$ in an interval around the true value. Differentiating its mean with respect to $\varphi$ shows that its covariance with $u$ is 1. The Cauchy--Schwarz inequality then gives $\operatorname{var}(\hat\varphi)\ge 1/J$.

\textbf{Student.} Nothing there counted fringes. The bound $1/J$ holds for any cell.

\textbf{Lecturer.} Yes, and the assumption enters when the integral is evaluated. Put $\theta=kx+\varphi$ and let $\chi=kx_c+\varphi$ be the fringe phase at the cell centre $x_c$. Then
\begin{equation}
J=\frac{N}{2\pi\nu}\int_{\chi-\pi\nu}^{\chi+\pi\nu}g(\theta)\,d\theta,\qquad
g(\theta)=\frac{V^2\sin^2\theta}{1+V\cos\theta} .
\label{eq:window}
\end{equation}
Write $s=\sqrt{1-V^2}$. Since $V^2\sin^2\theta=(1-V^2\cos^2\theta)-s^2$,
\begin{equation}
g(\theta)=1-V\cos\theta-\frac{s^2}{1+V\cos\theta} .
\label{eq:split}
\end{equation}
Over a full period the cosine averages to zero and $1/(1+V\cos\theta)$ averages to $1/s$. The mean of $g$ is then $1-s$, and $J$ becomes
\begin{equation}
J_0=N(1-s),
\end{equation}
which is your bound \eqref{eq:whole}. The whole number of fringes is what allows the average over the cell to be replaced by the average over a period.

\textbf{Student.} Then drop it, but show me the simplest case first. For small $V$ the bound is $2/(NV^2)$. What happens to that?

\textbf{Lecturer.} To leading order in $V$ we have $g=V^2\sin^2\theta$. Relative to $NV^2/2$, the information is the cell average of $2\sin^2\theta=1-\cos2\theta$. The averages we need are
\begin{equation}
\frac{1}{2\pi\nu}\int_{\chi-\pi\nu}^{\chi+\pi\nu}\cos n\theta\,d\theta=S_n\cos n\chi,\qquad
S_n=\frac{\sin n\pi\nu}{n\pi\nu} .
\label{eq:Sn}
\end{equation}
With $n=2$ the information is $J=(NV^2/2)(1-S_2\cos2\chi)$. Inverting this to first order in $1/\nu$ gives
\begin{equation}
\operatorname{var}(\hat\varphi)\ \ge\ \frac{2}{NV^2}\left[1+\frac{\sin2\pi\nu}{2\pi\nu}\cos2\chi\right] .
\label{eq:first}
\end{equation}
This is the first correction. It vanishes when $\nu$ is a whole number, and also when $\nu$ is a whole number plus one half.

\textbf{Student.} Half a fringe too many costs nothing, yet a quarter does? That sounds backwards.

\textbf{Lecturer.} The information density $\sin^2\theta$ repeats after half a fringe, so at this order a cell made of half fringes already averages it correctly. Now take three fringes and a quarter, with a crest at the centre, $\chi=0$. The surplus is one eighth of a fringe at each end. Those pieces start at a trough, where $\sin^2\theta=0$, and stop where it reaches $1/2$. They carry less than the average information per unit length. If $\chi=\pi/2$, the surplus pieces start where $\sin^2\theta=1$ and fall to $1/2$, so they carry more than the average.

\textbf{Student.} My visibility is 0.2, not zero. You have dropped terms in $V$ while keeping one in $1/\nu$.

\textbf{Lecturer.} Then we restore them. Let $b=(1-s)/V$, which satisfies $V=2b/(1+b^2)$ and $s=(1-b^2)/(1+b^2)$. Summing a geometric series gives
\begin{equation}
\frac{1}{1+V\cos\theta}=\frac1s\left[1+2\sum_{n=1}^{\infty}(-b)^n\cos n\theta\right] .
\end{equation}
Insert this in \eqref{eq:split}. The coefficient of $\cos\theta$ is $-V+2sb=-(1-s)b$, and for $n\ge2$ the coefficient of $\cos n\theta$ is $-2s(-b)^n$. Average with \eqref{eq:Sn}, divide by $1-s$ and use $b^2=(1-s)/(1+s)$:
\begin{equation}
\frac{J}{J_0}=1-bS_1\cos\chi-\frac{2s}{1+s}\sum_{n=2}^{\infty}(-b)^{n-2}S_n\cos n\chi .
\label{eq:series}
\end{equation}
This holds for every $V$ between 0 and 1 and every $\nu>0$. As $V\to0$, $b$ tends to zero and $2s/(1+s)$ tends to 1, which leaves $1-S_2\cos2\chi$. The terms you missed are of order $V/\nu$.

\textbf{Student.} Put my numbers in. And I want volts as well, since the junction potential is what I am after.

\textbf{Lecturer.} For volts we need a beam and a specimen. Assume an accelerating voltage of 300 kV and a thickness of 300 nm, with the potential $\Phi$ uniform along the beam and all other contributions to the phase known. A small potential raises the electron's kinetic energy by $e\Phi$. Since $dE/dp=v$, its momentum rises by $e\Phi/v$, and the phase gained over the thickness $t$ is
\begin{equation}
\varphi=\frac{e\,\Phi\,t}{\hbar v},\qquad
v=c\sqrt{1-\gamma^{-2}},\qquad
\gamma=1+\frac{eU}{m_ec^2} .
\end{equation}
Here $U$ is the accelerating voltage. One radian corresponds to 511 mV in this model. The lower bounds on the standard deviation, with $J/J_0$ taken from \eqref{eq:series}, are:

\begin{center}
\begin{tabular}{lcccc}
Cell & $1-S_2\cos2\chi$ & $J/J_0$ & phase (rad) & potential (mV)\\
\hline
whole fringes & 1 & 1 & 0.07035 & 35.93\\
$\nu=3.25$, $\chi=0$ & 0.9510 & 0.9562 & 0.07194 & 36.75\\
$\nu=3.25$, $\chi=\pi/2$ & 1.049 & 1.048 & 0.06871 & 35.09
\end{tabular}
\end{center}

With a crest at the centre the cell loses 4.4 per cent of the information, and the bound on the standard deviation rises by 2.3 per cent. With $\chi=\pi/2$ the bound falls by 2.3 per cent.

\textbf{Student.} Perhaps the loss at $\chi=0$ is just a shortage of electrons. The surplus pieces lie next to troughs, where few arrive.

\textbf{Lecturer.} Test that with the expected count. Integrating $\lambda$ over the cell gives
\begin{equation}
\Lambda=N\left(1+VS_1\cos\chi\right) .
\label{eq:count}
\end{equation}
At $\chi=0$ this is 9861 electrons, a shortfall of 1.4 per cent. The loss of information is larger than that. The small-$V$ limit separates the two effects: the relative shortfall vanishes with $V$, while the correction $S_2\cos2\chi$ stays. What matters is where on the fringe the surplus lies.

\textbf{Student.} Then I cut the surplus off. Three whole fringes, and your correction is gone.

\textbf{Lecturer.} The correction is gone, and so are the electrons in the surplus. At fixed $n_0$ the trimmed cell has $3N/\nu$ in place of $N$, so its information is $3J_0/\nu=0.923\,J_0$. The untrimmed cell has 0.956 $J_0$ at $\chi=0$, which is more. This follows for every $\chi$ from \eqref{eq:window}: $g$ is nowhere negative, so removing part of the cell cannot raise $J$.

\textbf{Student.} Fine, I keep the surplus. But my map has many cells, and $\chi$ differs from cell to cell. The cosines average out, so formula \eqref{eq:whole} is right for the map as a whole.

\textbf{Lecturer.} Say what you average. If $\chi$ is spread uniformly over a period, every cosine in \eqref{eq:series} averages to zero and the mean information is $J_0$. The variance bound, however, is $1/J$, and the mean of a reciprocal is not the reciprocal of the mean. At leading order in $V$,
\begin{equation}
\frac{1}{2\pi}\int_0^{2\pi}\frac{d\chi}{1-S_2\cos2\chi}=\frac{1}{\sqrt{1-S_2^2}} .
\end{equation}
For your cells the average variance bound is raised by 0.12 per cent. The first-order part does cancel in this average, and a second-order part remains. In a single cell nothing cancels: the bound ripples from cell to cell as $\chi$ changes.

\textbf{Student.} One more objection. You gave me $V$ and $n_0$ for free. If I have to fit them too, does the cut fringe hurt more?

\textbf{Lecturer.} It can, at second order, depending on $\chi$. Use $\mu=\ln n_0$ and $V$ as extra unknowns. The information becomes a matrix with entries $J_{ab}=\int(\partial_a\lambda)(\partial_b\lambda)/\lambda\,dx$. The entries that couple the phase to the others are
\begin{equation}
J_{\varphi\mu}=-NVS_1\sin\chi,\qquad
J_{\varphi V}=-\frac{NV}{2}S_2\sin2\chi+O(V^2) .
\end{equation}
In a cell of whole fringes both couplings vanish, because their integrands are odd in $\theta$ and periodic. Fitting $V$ and $n_0$ then leaves the phase bound \eqref{eq:whole} unchanged.

\textbf{Student.} And in my cell?

\textbf{Lecturer.} Now the couplings are of order $1/\nu$, and they enter squared. Eliminating the two extra unknowns subtracts $\mathbf r^{\mathsf T}\mathbf B^{-1}\mathbf r$ from $J$, where $\mathbf r$ holds the couplings and $\mathbf B$ is the block for $\mu$ and $V$. At leading order in $V$ and $1/\nu$ that block is diagonal, with entries $N$ and $N/2$. The fraction of $J_0$ lost is
\begin{equation}
\frac{\Delta J}{J_0}=2S_1^2\sin^2\chi+S_2^2\sin^22\chi .
\label{eq:nuis}
\end{equation}
At $\chi=\pi/2$ it gives 0.959 per cent. The same elimination with the full three-by-three matrix at your visibility gives 0.952 per cent. The information left is 1.039 $J_0$, still above the whole-fringe value.

\textbf{Student.} Where does the $S_1$ term come from? The fringe positions do not care about the overall intensity.

\textbf{Lecturer.} It comes from the total count. By \eqref{eq:count} the expected count depends on the phase when the cell cuts a fringe. If $n_0$ is known, the count alone carries the information
\begin{equation}
\frac{(\partial_\varphi\Lambda)^2}{\Lambda}=\frac{NV^2S_1^2\sin^2\chi}{1+VS_1\cos\chi} .
\end{equation}
That equals $J_{\varphi\mu}^2/J_{\mu\mu}$, since $J_{\mu\mu}=\Lambda$. With $V$ known and $n_0$ unknown, you lose precisely what the count could have told you.

\textbf{Student.} So how many fringes must a cell hold before I may ignore all this?

\textbf{Lecturer.} Choose a tolerance. In \eqref{eq:first} the sine and the cosine are at most 1 in size, and the standard deviation takes half the relative change of the variance. Hence, at first order in $1/\nu$ and leading order in $V$,
\begin{equation}
\left|\frac{\Delta\sigma}{\sigma}\right|\ \le\ \frac{1}{4\pi\nu} .
\end{equation}
To keep this below one per cent for every $\chi$ and every fractional part of $\nu$, the cell needs more than 8.0 fringes. For a cell with fewer, evaluate \eqref{eq:series} at its own $\nu$ and $\chi$ when $V$ and $n_0$ are known, and use the full information matrix when they are fitted.